# Why Labelled Oxygen Collects at the Silicon Interface in Dry Oxidation: a program that tests the result

```python
"""
Result under test: in a second dry oxidation with labelled oxygen, the label
sits mainly next to the silicon when network oxygen hardly diffuses and the
swap rate times (L^2/(2 D) + L/K_REACT) is much less than 1, where L is the
oxide thickness. This time is the dissolved O2 in the film divided by the rate
at which O2 reacts, so it also counts molecules that return to the gas and can
leave label in the old oxide. Fast swapping gives instead a
broad label profile that is highest at the outer surface.

Symbols (internal units nm and s):
  B, A       parabolic constant and length in L^2 + A L = const + B t
  C_SOL      dissolved O2 concentration at the outer surface
  N1         O2 molecules taken up per volume of oxide grown
  D, K_REACT diffusivity of dissolved O2 and its interface rate constant
  swap rate  rate at which an atom of a dissolved molecule enters the network
  D_NET      diffusivity of network oxygen
  label      labelled fraction of network oxygen, between 0 and 1
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.linalg import solve_banded, eigvalsh
from scipy.optimize import brentq
from scipy.sparse import diags, bmat
from scipy.sparse.linalg import spsolve
from scipy.special import gammaln

HOUR = 3600.0
TEMPERATURE = 1273.15            # K
PRESSURE_TORR = 760.0
B = 12000.0 / HOUR               # nm^2/s, rough typical value
LINEAR_RATE = 70.0 / HOUR        # nm/s, rough typical value of B/A
A = B / LINEAR_RATE
C_SOL = 5e16 * 1e-21             # nm^-3, rough typical value
OXIDE_DENSITY = 2.2              # g/cm^3
OXIDE_MOLAR_MASS = 60.08         # g/mol
N1 = OXIDE_DENSITY / OXIDE_MOLAR_MASS * const.N_A * 1e-21
D = B * N1 / (2 * C_SOL)
K_REACT = 2 * D / A
L0 = 200.0                       # nm, unlabelled oxide
TIME = 0.5 * HOUR
SWAP_SLOW = 0.1                  # 1/s, chosen
SWAP_FAST = 1e4                  # 1/s, contrasting case
D_NET = 3e-18 * 1e14             # nm^2/s, chosen
ZONE = 5.0                       # nm, width used to sort the label


def grown_thickness(start, time, parabolic=B, length=A):
    total = start**2 + length * start + parabolic * time
    return (-length + np.sqrt(length**2 + 4 * total)) / 2


def unswapped_fraction(swap, thickness=L0):
    lam = np.sqrt(D / swap)
    y = thickness / lam
    return (1 + K_REACT * thickness / D) / (
        np.cosh(y) + K_REACT * lam / D * np.sinh(y))


def walk_reaction_probability(swap, sites=2000):
    """Random walk from the outermost site; gas, swap and reaction end it."""
    a = L0 / sites
    hop = D / a**2
    band = np.zeros((3, sites))
    band[0, 1:] = -hop
    band[2, :-1] = -hop
    band[1] = 2 * hop + swap
    band[1, -1] = hop + K_REACT / a + swap
    rhs = np.zeros(sites)
    rhs[-1] = K_REACT / a
    return solve_banded((1, 1), band, rhs)[0]


def diffusion_operator(widths, diffusivity, reaction):
    """Finite-volume operator: fixed outer value, reaction at inner end."""
    outer = diffusivity / (widths[0] / 2)
    between = diffusivity / ((widths[:-1] + widths[1:]) / 2)
    inner = 0.0
    if reaction > 0:
        inner = 1 / (widths[-1] / (2 * diffusivity) + 1 / reaction)
    cond = np.concatenate(([outer], between, [inner]))
    matrix = diags([-between, cond[:-1] + cond[1:], -between], [-1, 0, 1])
    return matrix.tocsc(), cond


def simulate_label(swap, old_cells=300, new_cells=60):
    """Label in the network while the film grows at its inner end."""
    final = grown_thickness(L0, TIME)
    old = L0 * (1 - np.cos(np.pi * np.linspace(0, 1, old_cells + 1))) / 2
    edges = np.concatenate((old, np.linspace(L0, final, new_cells + 1)[1:]))
    widths, centres = np.diff(edges), (edges[1:] + edges[:-1]) / 2
    label = np.zeros(old_cells)
    gain = swap * C_SOL / N1
    for j in range(old_cells, old_cells + new_cells):
        film, following = edges[j], edges[j + 1]
        dt = (following**2 - film**2 + A * (following - film)) / B
        h, x = widths[:j], centres[:j]
        c = 1 - x / (film + D / K_REACT)
        op_gas, cond_gas = diffusion_operator(h, D, K_REACT)
        op_net, cond_net = diffusion_operator(h, D_NET, 0.0)
        system = bmat([
            [op_gas + diags(swap * h), diags(-swap * h * c)],
            [diags(-gain * h), op_net + diags(h / dt + gain * h * c)]],
            format="csc")
        rhs = np.concatenate((np.zeros(j), h / dt * label))
        rhs[0] += cond_gas[0]
        rhs[j] += cond_net[0]
        solution = spsolve(system, rhs)
        labelled_at_si = cond_gas[-1] * solution[j - 1] / K_REACT
        all_at_si = (D / K_REACT) / (film + D / K_REACT)
        label = np.append(solution[j:], labelled_at_si / all_at_si)
    return centres, widths, label


def mean_occupancy(activity, sites=2000):
    """Explicit grand-canonical sum over the number of occupied sites."""
    n = np.arange(sites + 1)
    logw = (gammaln(sites + 1) - gammaln(n + 1) - gammaln(sites - n + 1)
            + n * np.log(activity))
    weight = np.exp(logw - logw.max())
    return (n * weight).sum() / weight.sum()


# Growth law against integration of the numerically solved flux
def growth_rate(_, thickness):
    op, cond = diffusion_operator(np.full(20, thickness[0] / 20), D, K_REACT)
    source = np.zeros(20)
    source[0] = cond[0]
    c = np.linalg.solve(op.toarray(), source)
    return [cond[-1] * c[-1] * C_SOL / N1]


final = grown_thickness(L0, TIME)
growth = final - L0
integrated = solve_ivp(growth_rate, (0, TIME), [L0], rtol=1e-8, atol=1e-8)
assert abs(integrated.y[0, -1] - final) < 1e-4 * growth

# Dissolved gas settles quickly compared with the oxidation
cells = 200
operator, _ = diffusion_operator(np.full(cells, L0 / cells), D, K_REACT)
relaxation = 1 / eigvalsh(operator.toarray() / (L0 / cells))[0]
assert relaxation < 1e-3 * TIME

# Unswapped fraction and residence time against the random walk
walk_all = walk_reaction_probability(0.0)
swap_half = brentq(lambda s: unswapped_fraction(s) - 0.5, 1e-3, 1e4)
for swap in (SWAP_SLOW, swap_half, 1000.0):
    ratio = walk_reaction_probability(swap) / walk_all
    assert abs(ratio / unswapped_fraction(swap) - 1) < 0.01
biot = K_REACT * L0 / D
residence = L0**2 / (2 * D) * (1 + biot / 3) / (1 + biot)
walk_time = (1 - walk_reaction_probability(SWAP_SLOW) / walk_all) / SWAP_SLOW
assert abs(walk_time / residence - 1) < 0.01

# Label budget against the time-dependent simulation
x, h, slow = simulate_label(SWAP_SLOW)
_, _, fast = simulate_label(SWAP_FAST)
outer, inner = x < ZONE, x > L0 - ZONE
middle = ~(outer | inner)


def budget(label):
    return [float((label * h)[zone].sum()) for zone in (outer, middle, inner)]


slow_parts, fast_parts = budget(slow), budget(fast)
arriving = unswapped_fraction(SWAP_SLOW)
surface_formula = 2 * np.sqrt(D_NET * TIME / np.pi)
mean_film = (L0 + final) / 2
interior_formula = (SWAP_SLOW * C_SOL * TIME / N1 * (L0 - 2 * ZONE)
                    * (1 - L0 / 2 / (mean_film + D / K_REACT)))
assert abs(slow_parts[0] / surface_formula - 1) < 0.03
assert abs(slow_parts[1] / interior_formula - 1) < 0.03
assert abs(slow_parts[2] / (arriving * growth) - 1) < 0.01
assert slow_parts[2] > 0.8 * sum(slow_parts)

# Fast swapping: broad outer profile and its first moment
moment = float((x * fast * h).sum())
moment_formula = B * TIME / 2
assert abs(moment / moment_formula - 1) < 0.015
depths = [10.0, 50.0, 100.0, 150.0]
fast_at = np.interp(depths, x, fast)
slow_at = np.interp(depths, x, slow)
new = x > L0
fast_new = (fast * h)[new].sum() / growth
slow_new = (slow * h)[new].sum() / growth
assert np.all(np.diff(np.append(fast_at, fast_new)) < 0)
assert fast_parts[2] < 0.05 * sum(fast_parts)

# Pressure laws: molecule activity follows p, atom activity follows sqrt(p)
order_mol = np.log2(mean_occupancy(2e-3) / mean_occupancy(1e-3))
order_atom = np.log2(mean_occupancy(1e-3 * np.sqrt(2)) / mean_occupancy(1e-3))
assert abs(order_mol - 1) < 0.005 and abs(order_atom - 0.5) < 0.005

# Sizes of neglected effects
heavy = np.sqrt(32 / 36)         # D scaled by inverse root of molecular mass
growth_heavy = grown_thickness(L0, TIME, B * heavy, A * heavy) - L0
kt_ev = const.k / const.e
inverse_shift = (1 / TEMPERATURE - 1 / (TEMPERATURE + 10)) / kt_ev
B_hot = B * np.exp(1.2 * inverse_shift)             # rough barrier, eV
linear_hot = LINEAR_RATE * np.exp(2.0 * inverse_shift)  # rough barrier, eV
growth_hot = grown_thickness(L0, TIME, B_hot, B_hot / linear_hot) - L0
mass = 36 * const.atomic_mass
impinging = (PRESSURE_TORR * const.torr
             / np.sqrt(2 * np.pi * mass * const.k * TEMPERATURE)) * 1e-4
consumed = N1 * growth / TIME * 1e14
stored = C_SOL * L0 * (1 - L0 / 2 / (L0 + D / K_REACT)) / (N1 * growth)

print(f"temperature: {TEMPERATURE:.2f} K; pressure: {PRESSURE_TORR:.0f} Torr")
print(f"B: {B*HOUR:.0f} nm^2/h; B/A: {LINEAR_RATE*HOUR:.0f} nm/h")
print(f"A: {A:.1f} nm; D/k = A/2: {A/2:.1f} nm")
print(f"dissolved O2 at surface C*: {C_SOL*1e21:.2e} cm^-3")
print(f"oxide density: {OXIDE_DENSITY:.1f} g/cm^3; "
      f"molar mass: {OXIDE_MOLAR_MASS:.2f} g/mol")
print(f"O2 per oxide volume N1: {N1*1e21:.3e} cm^-3")
print(f"D of dissolved O2: {D*1e-14:.3e} cm^2/s")
print(f"interface rate constant k: {K_REACT*1e-7:.3e} cm/s")
print(f"old oxide: {L0:.1f} nm; labelled oxidation: {TIME/HOUR:.2f} h")
print(f"final oxide: {final:.3f} nm; growth: {growth:.3f} nm")
print(f"growth from integrated flux: {integrated.y[0,-1]-L0:.3f} nm")
print(f"relaxation time of dissolved gas: {relaxation*1e3:.2f} ms")
print(f"kL/D at start: {biot:.3f} (no unit)")
print(f"mean time in film of reacting O2, formula: {residence*1e3:.2f} ms")
print(f"same time from random walk: {walk_time*1e3:.2f} ms")
print(f"slow swap rate: {SWAP_SLOW:.2f} 1/s; "
      f"exchange length: {np.sqrt(D/SWAP_SLOW):.0f} nm")
print(f"unswapped fraction at silicon, slow: {arriving:.5f}")
print(f"swap rate that halves initial arrival: {swap_half:.1f} 1/s")
print(f"D of network oxygen: {D_NET*1e-14:.1e} cm^2/s; "
      f"sqrt(Dn t): {np.sqrt(D_NET*TIME):.3f} nm")
print(f"zone width at each end of old oxide: {ZONE:.1f} nm")
print("label as equivalent thickness, slow swapping (nm):")
print(f"  outer zone: {slow_parts[0]:.3f}; formula: {surface_formula:.3f}")
print(f"  interior: {slow_parts[1]:.4f}; formula: {interior_formula:.4f}")
print(f"  silicon side: {slow_parts[2]:.3f}; "
      f"formula: {arriving*growth:.3f}")
shares = 100 * np.array(slow_parts) / sum(slow_parts)
print("shares outer, interior, silicon side, slow (%): "
      + ", ".join(f"{s:.2f}" for s in shares))
print(f"fast swap rate: {SWAP_FAST:.0f} 1/s; "
      f"exchange length: {np.sqrt(D/SWAP_FAST):.2f} nm")
shares = 100 * np.array(fast_parts) / sum(fast_parts)
print("shares outer, interior, silicon side, fast (%): "
      + ", ".join(f"{s:.2f}" for s in shares))
print(f"total label, fast: {sum(fast_parts):.2f} nm equivalent")
print(f"first moment, fast: {moment:.0f} nm^2; "
      f"B t/2: {moment_formula:.0f} nm^2")
print("labelled fraction at depth (slow; fast), no unit:")
for depth, s, f in zip(depths, slow_at, fast_at):
    print(f"  {depth:.0f} nm: {s:.6f}; {f:.4f}")
print(f"  mean of new layer: {slow_new:.4f}; {fast_new:.4f}")
print(f"pressure exponent, molecules: {order_mol:.3f}; "
      f"atoms: {order_atom:.3f}")
print(f"growth change if D falls as root mass: "
      f"{100*(growth_heavy/growth-1):.2f} %")
print(f"growth change for +10 K (rough barriers 1.2, 2.0 eV): "
      f"{100*(growth_hot/growth-1):.2f} %")
print(f"O2 striking surface: {impinging:.2e} cm^-2 s^-1")
print(f"O2 consumed at silicon: {consumed:.2e} cm^-2 s^-1")
print(f"dissolved O2 in film / O2 consumed: {stored:.2e} (no unit)")
print("checks complete")
```

Running it gives:

```
temperature: 1273.15 K; pressure: 760 Torr
B: 12000 nm^2/h; B/A: 70 nm/h
A: 171.4 nm; D/k = A/2: 85.7 nm
dissolved O2 at surface C*: 5.00e+16 cm^-3
oxide density: 2.2 g/cm^3; molar mass: 60.08 g/mol
O2 per oxide volume N1: 2.205e+22 cm^-3
D of dissolved O2: 7.351e-09 cm^2/s
interface rate constant k: 8.576e-04 cm/s
old oxide: 200.0 nm; labelled oxidation: 0.50 h
final oxide: 210.314 nm; growth: 10.314 nm
growth from integrated flux: 10.314 nm
relaxation time of dissolved gas: 9.84 ms
kL/D at start: 2.333 (no unit)
mean time in film of reacting O2, formula: 14.51 ms
same time from random walk: 14.50 ms
slow swap rate: 0.10 1/s; exchange length: 2711 nm
unswapped fraction at silicon, slow: 0.99855
swap rate that halves initial arrival: 56.0 1/s
D of network oxygen: 3.0e-18 cm^2/s; sqrt(Dn t): 0.735 nm
zone width at each end of old oxide: 5.0 nm
label as equivalent thickness, slow swapping (nm):
  outer zone: 0.828; formula: 0.829
  interior: 0.0509; formula: 0.0509
  silicon side: 10.299; formula: 10.299
shares outer, interior, silicon side, slow (%): 7.41, 0.46, 92.14
fast swap rate: 10000 1/s; exchange length: 8.57 nm
shares outer, interior, silicon side, fast (%): 7.50, 92.36, 0.13
total label, fast: 63.93 nm equivalent
first moment, fast: 2999 nm^2; B t/2: 3000 nm^2
labelled fraction at depth (slow; fast), no unit:
  10 nm: 0.000394; 0.9166
  50 nm: 0.000338; 0.5610
  100 nm: 0.000267; 0.2041
  150 nm: 0.000197; 0.0427
  mean of new layer: 0.9590; 0.0054
pressure exponent, molecules: 0.999; atoms: 0.499
growth change if D falls as root mass: -4.03 %
growth change for +10 K (rough barriers 1.2, 2.0 eV): 10.49 %
O2 striking surface: 1.25e+23 cm^-2 s^-1
O2 consumed at silicon: 1.26e+13 cm^-2 s^-1
dissolved O2 in film / O2 consumed: 2.86e-05 (no unit)
checks complete
```
